# Slowest Decay Mode of a Wafer with Equal Surface Recombination: a program that tests the result

```python
"""
Slowest decay mode of a wafer with equal surface recombination velocities.

Result under test: excess carriers in |x| < W/2 with diffusivity D, bulk
lifetime tau_b and surface recombination velocity S on both faces decay at
late times with 1/tau_eff = 1/tau_b + 1/tau_s, tau_s = W^2/(4 D z^2), where
z tan z = h = S W/(2 D), 0 < z < pi/2.  The approximation
tau_app = W/(2S) + (W/pi)^2/D is never below tau_s and exceeds it by at most
about five per cent.
Units inside the program: cm, s, cm^-3, V, K.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq, minimize_scalar
import mpmath as mp

PI = np.pi


def even_condition(z, h):
    return z * np.sin(z) - h * np.cos(z)


def odd_condition(z, h):
    return z * np.cos(z) + h * np.sin(z)


def root(condition, h, low, high):
    return brentq(condition, low, high, args=(h,), xtol=1e-15, rtol=1e-14)


def slow_root(h):
    return root(even_condition, h, 0.0, PI / 2)


def tau_exact(W, D, S):
    return W**2 / (4 * D * slow_root(S * W / (2 * D))**2)


def tau_approx(W, D, S):
    return W / (2 * S) + (W / PI)**2 / D


def S_from_tau_exact(W, D, tau):
    a = 1 / np.sqrt(D * tau)
    return D * a * np.tan(a * W / 2)


def S_from_tau_approx(W, D, tau):
    return (W / 2) / (tau - (W / PI)**2 / D)


def diffusion_matrix(W, D, S_left, S_right, cells):
    """Finite-volume loss matrix; half a cell lies between centre and face."""
    dx = W / cells
    diagonal = np.full(cells, 2 * D / dx**2)
    for index, S in ((0, S_left), (-1, S_right)):
        face_velocity = 1 / (1 / S + dx / (2 * D))
        diagonal[index] = D / dx**2 + face_velocity / dx
    return diagonal, np.full(cells - 1, -D / dx**2)


def matrix_rates(W, D, S_left, S_right, cells=1000):
    diagonal, off = diffusion_matrix(W, D, S_left, S_right, cells)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select='i', select_range=(0, 2))


# Rough typical values for a p-type silicon wafer with poor passivation
T = 300.0
W = 300e-4
acceptors = 1e16
mobility_n, mobility_p = 1100.0, 430.0
tau_b = 100e-6
S = 5000.0
thermal_voltage = const.k * T / const.e
D = mobility_n * thermal_voltage
D_holes = mobility_p * thermal_voltage
S_table = [10.0, 100.0, 1000.0, 5000.0, 2e4, 1e5]

# Roots of the three lowest branches against the discretized operator
for S_test in S_table:
    h_test = S_test * W / (2 * D)
    z_test = np.array([slow_root(h_test),
                       root(odd_condition, h_test, PI / 2, PI),
                       root(even_condition, h_test, PI, 1.5 * PI)])
    rates = matrix_rates(W, D, S_test, S_test)
    # tolerance: second-order discretization error of the third mode
    assert np.allclose(4 * D * z_test**2 / W**2, rates, rtol=3e-5, atol=0)
    S_back = S_from_tau_exact(W, D, 1 / rates[0])
    assert abs(S_back / S_test - 1) < 2e-4

# The example: modes and direct time propagation from a uniform start
h = S * W / (2 * D)
z = slow_root(h)
tau_s = tau_exact(W, D, S)
tau_app = tau_approx(W, D, S)
tau_eff = 1 / (1 / tau_b + 1 / tau_s)
z_odd = root(odd_condition, h, PI / 2, PI)
z_even = root(even_condition, h, PI, 1.5 * PI)
share = 2 * np.sin(z)**2 / (z**2 + z * np.sin(z) * np.cos(z))
cells = 200
diagonal, off = diffusion_matrix(W, D, S, S, cells)
loss = np.diag(diagonal + 1 / tau_b) + np.diag(off, 1) + np.diag(off, -1)
time_step = 5e-6
propagator = expm(-loss * time_step)
density = np.ones(cells)
means = []
for _ in range(6):
    density = propagator @ density
    means.append(density.mean())
tau_late = time_step / np.log(means[4] / means[5])
share_late = means[5] * np.exp(6 * time_step / tau_late)
assert abs(tau_late / tau_eff - 1) < 1e-4
assert abs(share_late / share - 1) < 1e-3

# Partial fractions used in the proofs, summed explicitly
for z_test in (0.3, 1.1, 1.5):
    zm = mp.mpf(z_test)
    series = mp.nsum(lambda k: 2 / ((k * mp.pi)**2 - zm**2), [1, mp.inf])
    assert abs(series - (1 - zm * mp.cot(zm)) / zm**2) < 1e-10
    series = mp.nsum(lambda k: 8 * zm / (((2 * k - 1) * mp.pi)**2
                                        - 4 * zm**2), [1, mp.inf])
    assert abs(series / mp.tan(zm) - 1) < 1e-10

# Bounds and monotonic behaviour over seven decades of h
h_scan = np.geomspace(1e-3, 1e4, 400)
S_scan = 2 * D * h_scan / W
tau_scan = np.array([tau_exact(W, D, s) for s in S_scan])
ratio_scan = tau_approx(W, D, S_scan) / tau_scan
coefficient = (tau_scan - W / (2 * S_scan)) * D / W**2
assert np.all(ratio_scan > 1)
assert np.all(coefficient > 1 / 12) and np.all(coefficient < 1 / PI**2)
assert np.all(np.diff(coefficient) > 0)
S_ratio_scan = S_from_tau_approx(W, D, tau_scan) / S_scan
assert np.all(np.diff(S_ratio_scan) > 0)
assert S_ratio_scan[0] > 1 and S_ratio_scan[-1] < PI**2 / 8
assert abs(S_ratio_scan[-1] - PI**2 / 8) < 1e-3

# Ratio as a function of z, its concavity in z^2, and its maximum
z_scan = np.array([slow_root(value) for value in h_scan])
ratio_formula = z_scan / np.tan(z_scan) + 4 * z_scan**2 / PI**2
assert np.allclose(ratio_formula, ratio_scan, rtol=1e-10, atol=0)
u = np.linspace(0.01, PI**2 / 4 - 0.001, 300)
excess = np.sqrt(u) / np.tan(np.sqrt(u)) + 4 * u / PI**2 - 1
assert np.all(np.diff(excess, 2) < 0)
z_worst = brentq(lambda y: 1 / np.tan(y) - y / np.sin(y)**2
                 + 8 * y / PI**2, 0.5, 1.5)
h_worst = z_worst * np.tan(z_worst)


def negative_ratio(log_h):
    s = 2 * D * np.exp(log_h) / W
    return -tau_approx(W, D, s) / tau_exact(W, D, s)


search = minimize_scalar(negative_ratio, bounds=(-3, 5), method='bounded',
                         options={'xatol': 1e-9})
assert abs(np.exp(search.x) / h_worst - 1) < 1e-4
ratio_worst = -search.fun
S_worst = 2 * D * h_worst / W
ratio_matrix = tau_approx(W, D, S_worst) * matrix_rates(
    W, D, S_worst, S_worst)[0]
assert abs(ratio_matrix / ratio_worst - 1) < 1e-5

# Next-to-leading coefficients in the two limits
small, large = 1e-4, 1e5
small_coefficient = 1 / slow_root(small)**2 - 1 / small
large_coefficient = large * (1 / slow_root(large)**2 - 4 / PI**2)
assert abs(small_coefficient - 1 / 3) < 1e-5
assert abs(large_coefficient - 8 / PI**2) < 1e-4

# Ambipolar diffusivity: equal electron and hole fluxes fix the field
injected = 0.1 * acceptors
holes = acceptors + injected
gradient = 1.0
flux, field = np.linalg.solve(
    [[1.0, mobility_n * injected], [1.0, -mobility_p * holes]],
    [-D * gradient, -D_holes * gradient])
D_ambipolar = (injected + holes) / (injected / D_holes + holes / D)
assert abs(-flux / gradient / D_ambipolar - 1) < 1e-10


def change(new_tau):
    return 100 * (new_tau / tau_s - 1)


# Sizes of neglected effects, each with the other parameters held fixed
warming = 25.0
mobility_exponent = -2.2
D_warm = D * ((T + warming) / T)**(1 + mobility_exponent)
tau_unequal = 1 / matrix_rates(W, D, 1.2 * S, 0.8 * S)[0]
tau_equal = 1 / matrix_rates(W, D, S, S)[0]
tau_coarse = 1 / matrix_rates(W, D, S, S, cells=500)[0]
band_bending = 0.5
permittivity = 11.7 * const.epsilon_0 / 100
depletion = np.sqrt(2 * permittivity * band_bending
                    / (const.e * acceptors))
side = 10.0
edge_rate = 2 * D * (PI / side)**2
mean_speed = 100 * np.sqrt(8 * const.k * T / (PI * 0.26 * const.m_e))
free_path = 3 * D / mean_speed
band_density = 2e-6 * (2 * PI * 1.08 * const.m_e * const.k * T
                       / const.h**2)**1.5
degeneracy = injected / (2**1.5 * band_density)

us = 1e6
print(f"Temperature T = {T:.0f} K, thickness W = {W*1e4:.0f} um")
print(f"Acceptor density = {acceptors:.1e} cm^-3")
print(f"Electron mobility = {mobility_n:.0f} cm2/Vs (rough)")
print(f"Hole mobility = {mobility_p:.0f} cm2/Vs (rough)")
print(f"kT/e = {thermal_voltage*1e3:.3f} mV, D = {D:.3f} cm2/s")
print(f"S = {S:.0f} cm/s, bulk lifetime = {tau_b*us:.0f} us")
print(f"h = SW/(2D) = {h:.4f}, root z = {z:.5f}")
print(f"Surface term W/(2S) = {W/(2*S)*us:.4f} us")
print(f"Diffusion term (W/pi)^2/D = {(W/PI)**2/D*us:.4f} us")
print(f"Lower bound W/(2S)+W^2/(12D) = "
      f"{(W/(2*S) + W**2/(12*D))*us:.4f} us")
print(f"tau_s exact = {tau_s*us:.4f} us")
print(f"tau_s approximate = {tau_app*us:.4f} us")
print(f"Approximation error = {change(tau_app):+.3f} %")
print(f"tau_s from matrix, 1000 cells = {tau_equal*us:.6f} us")
print(f"Shift from 500 to 1000 cells = "
      f"{(tau_equal/tau_coarse-1)*100:.1e} %")
print(f"tau_eff exact = {tau_eff*us:.4f} us")
print(f"tau_eff from time propagation = {tau_late*us:.4f} us")
print(f"First odd mode: z = {z_odd:.4f}, "
      f"surface lifetime = {W**2/(4*D*z_odd**2)*us:.4f} us")
print(f"Second even mode: z = {z_even:.4f}, "
      f"surface lifetime = {W**2/(4*D*z_even**2)*us:.4f} us")
print(f"Slow-mode share of uniform start: formula {share:.4f}, "
      f"propagation {share_late:.4f}")
print(f"S recovered by approximate formula = "
      f"{S_from_tau_approx(W, D, tau_s):.0f} cm/s")
print(f"S recovered by exact formula = "
      f"{S_from_tau_exact(W, D, tau_s):.0f} cm/s")
print(f"Worst case: z = {z_worst:.5f}, h = {h_worst:.4f}, "
      f"error = {100*(ratio_worst-1):.3f} %")
print(f"S at worst case for this wafer = {S_worst:.0f} cm/s")
print(f"Small-h coefficient = {small_coefficient:.5f} (1/3)")
print(f"Large-h coefficient = {large_coefficient:.5f}, "
      f"8/pi^2 = {8/PI**2:.5f}")
print(f"Largest overestimate of S = {100*(PI**2/8-1):.2f} %")
print("Table: S (cm/s) | h | z | exact (us) | approx (us) | error (%)"
      " | S_app error (%) | S shift for tau_s +1% (%)")
for s in S_table:
    exact, approx = tau_exact(W, D, s), tau_approx(W, D, s)
    h_row = s * W / (2 * D)
    S_error = 100 * (S_from_tau_approx(W, D, exact) / s - 1)
    S_shift = 100 * (S_from_tau_exact(W, D, 1.01 * exact) / s - 1)
    print(f"{s:.0f} | {h_row:.5f} | {slow_root(h_row):.5f} | "
          f"{exact*us:.4f} | {approx*us:.4f} | "
          f"{100*(approx/exact-1):.3f} | {S_error:.2f} | {S_shift:.2f}")
print("Neglected effects, change of tau_s:")
print(f"Injection {injected:.0e} cm^-3: D = {D_ambipolar:.2f} cm2/s, "
      f"{change(tau_exact(W, D_ambipolar, S)):+.2f} %")
print(f"Warming by {warming:.0f} K (mobility ~ T^{mobility_exponent}): "
      f"D = {D_warm:.2f} cm2/s, {change(tau_exact(W, D_warm, S)):+.2f} %")
print(f"S higher by 20 %: {change(tau_exact(W, D, 1.2*S)):+.2f} %")
print(f"S lower by 20 %: {change(tau_exact(W, D, 0.8*S)):+.2f} %")
print(f"Faces at 1.2 S and 0.8 S: {100*(tau_unequal/tau_equal-1):+.3f} %")
print(f"Depletion {depletion*1e4:.3f} um per face at {band_bending} V: "
      f"{change(tau_exact(W-2*depletion, D, S)):+.3f} %")
print(f"Edges of a {side:.0f} cm square, at most: "
      f"{change(1/(1/tau_s+edge_rate)):+.4f} %")
print(f"Mean free path = {free_path*1e7:.0f} nm, "
      f"ratio to W = {free_path/W:.1e}")
print(f"Degeneracy correction to D/mobility = {degeneracy:.1e}")
print("all tests passed")
```

Output:

```
Temperature T = 300 K, thickness W = 300 um
Acceptor density = 1.0e+16 cm^-3
Electron mobility = 1100 cm2/Vs (rough)
Hole mobility = 430 cm2/Vs (rough)
kT/e = 25.852 mV, D = 28.437 cm2/s
S = 5000 cm/s, bulk lifetime = 100 us
h = SW/(2D) = 2.6374, root z = 1.15729
Surface term W/(2S) = 3.0000 us
Diffusion term (W/pi)^2/D = 3.2067 us
Lower bound W/(2S)+W^2/(12D) = 5.6374 us
tau_s exact = 5.9076 us
tau_s approximate = 6.2067 us
Approximation error = +5.063 %
tau_s from matrix, 1000 cells = 5.907574 us
Shift from 500 to 1000 cells = -2.0e-04 %
tau_eff exact = 5.5780 us
tau_eff from time propagation = 5.5781 us
First odd mode: z = 2.4027, surface lifetime = 1.3705 us
Second even mode: z = 3.7540, surface lifetime = 0.5614 us
Slow-mode share of uniform start: formula 0.9501, propagation 0.9501
S recovered by approximate formula = 5554 cm/s
S recovered by exact formula = 5000 cm/s
Worst case: z = 1.14819, h = 2.5532, error = 5.065 %
S at worst case for this wafer = 4840 cm/s
Small-h coefficient = 0.33334 (1/3)
Large-h coefficient = 0.81057, 8/pi^2 = 0.81057
Largest overestimate of S = 23.37 %
Table: S (cm/s) | h | z | exact (us) | approx (us) | error (%) | S_app error (%) | S shift for tau_s +1% (%)
10 | 0.00527 | 0.07256 | 1502.6383 | 1503.2067 | 0.038 | 0.04 | -0.99
100 | 0.05275 | 0.22767 | 152.6465 | 153.2067 | 0.367 | 0.37 | -1.01
1000 | 0.52748 | 0.66823 | 17.7194 | 18.2067 | 2.750 | 3.36 | -1.17
5000 | 2.63739 | 1.15729 | 5.9076 | 6.2067 | 5.063 | 11.07 | -2.03
20000 | 10.54956 | 1.43555 | 3.8394 | 3.9567 | 3.056 | 18.54 | -5.54
100000 | 52.74781 | 1.54158 | 3.3294 | 3.3567 | 0.820 | 22.25 | -21.16
Neglected effects, change of tau_s:
Injection 1e+15 cm^-3: D = 25.17 cm2/s, +6.74 %
Warming by 25 K (mobility ~ T^-2.2): D = 25.83 cm2/s, +5.23 %
S higher by 20 %: -8.00 %
S lower by 20 %: +12.14 %
Faces at 1.2 S and 0.8 S: +1.671 %
Depletion 0.254 um per face at 0.5 V: -0.257 %
Edges of a 10 cm square, at most: -0.0033 %
Mean free path = 40 nm, ratio to W = 1.3e-04
Degeneracy correction to D/mobility = 1.3e-05
all tests passed
```
